# Direction-Cosine Updates in Monte Carlo Ion Transport, Regular Along the Depth Axis: verification in Python

```python
"""Direction-cosine update for an ion scattered by polar angle theta, azimuth phi.

Incoming unit direction d = (u, v, w); w is the cosine to the depth axis z.
c = cos(theta), p = sin(theta)cos(phi), q = sin(theta)sin(phi),
s = sqrt(u^2+v^2), kappa = u*p + v*q,
sigma = sign(w), with either +1 or -1 (not 0) at w = 0.
Result under test, finite for every direction, including s = 0:
  u' = u*c + p - u*kappa/(1+|w|)
  v' = v*c + q - v*kappa/(1+|w|)
  w' = w*c - sigma*kappa
It is compared with explicit rotations and with the usual polar-frame update,
which divides by s. Angles are in radians internally; directions have no unit.
"""
import math
import numpy as np
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12345)


def pack(x, y, z):
    return np.stack(np.broadcast_arrays(x, y, z))


def direction(tilt, azimuth):
    return pack(np.sin(tilt) * np.cos(azimuth),
                np.sin(tilt) * np.sin(azimuth), np.cos(tilt))


def polar_update(d, theta, phi, s=None):
    u, v, w = d
    if s is None:
        s = np.hypot(u, v)
    c, st = np.cos(theta), np.sin(theta)
    cp, sp = np.cos(phi), np.sin(phi)
    return pack(u * c + st * (u * w * cp - v * sp) / s,
                v * c + st * (v * w * cp + u * sp) / s,
                w * c - s * st * cp)


def regular_update(d, theta, phi):
    u, v, w = d
    c, st = np.cos(theta), np.sin(theta)
    p, q = st * np.cos(phi), st * np.sin(phi)
    kappa = u * p + v * q
    shrink = kappa / (1.0 + np.abs(w))
    return pack(u * c + p - u * shrink, v * c + q - v * shrink,
                w * c - np.copysign(1.0, w) * kappa)


def show(label, vec):
    print(f"{label}: " + ", ".join(f"{x:.6f}" for x in vec))


# Both updates against explicit rotation matrices, over the whole sphere.
n = 2000
tilt = np.arccos(rng.uniform(-1, 1, n))
alpha = rng.uniform(0, 2 * np.pi, n)
theta = rng.uniform(0, np.pi, n)
phi = rng.uniform(0, 2 * np.pi, n)
d = direction(tilt, alpha)
local = direction(theta, phi)
euler = Rotation.from_euler("ZY", np.column_stack([alpha, tilt]))
err_polar = np.max(np.abs(polar_update(d, theta, phi) - euler.apply(local.T).T))
up = d[2] >= 0
folded_tilt = np.where(up, tilt, np.pi - tilt)
rotvec = folded_tilt[:, None] * np.column_stack(
    [-np.sin(alpha), np.cos(alpha), np.zeros(n)])
reference = Rotation.from_rotvec(rotvec).apply(local.T).T
reference[2] *= np.where(up, 1.0, -1.0)
regular = regular_update(d, theta, phi)
err_regular = np.max(np.abs(regular - reference))
phi_polar = np.where(up, phi - alpha, np.pi - phi + alpha)
err_map = np.max(np.abs(regular - polar_update(d, theta, phi_polar)))
err_angle = np.max(np.abs(np.sum(d * regular, axis=0) - np.cos(theta)))
assert max(err_polar, err_regular, err_map, err_angle) < 1e-12
print(f"Polar form vs rotations, max error: {err_polar:.1e}")
print(f"Regular form vs rotations, max error: {err_regular:.1e}")
print(f"Azimuth mapping between forms, max error: {err_map:.1e}")

# Azimuthal moments by an equally spaced sum, exact for these polynomials.
ring = np.arange(16) * 2 * np.pi / 16
for k in range(50):
    unit, th = d[:, k], theta[k]
    dyad = np.outer(unit, unit)
    second = (np.cos(th)**2 * dyad
              + 0.5 * np.sin(th)**2 * (np.eye(3) - dyad))
    for update in (polar_update, regular_update):
        out = update(unit, th, ring)
        assert np.allclose(out.mean(axis=1), np.cos(th) * unit, atol=1e-12)
        assert np.allclose(out @ out.T / 16, second, atol=1e-12)

# Worked collision.
deg = np.pi / 180
tilt0, alpha0, theta0, phi0 = 7 * deg, 30 * deg, 20 * deg, 50 * deg
d0 = direction(tilt0, alpha0)
p0, q0 = np.sin(theta0) * np.cos(phi0), np.sin(theta0) * np.sin(phi0)
out0 = regular_update(d0, theta0, phi0)
angle0 = np.arccos(d0 @ out0)
assert abs(angle0 - theta0) < 1e-12
print(f"Incoming tilt, azimuth (deg): {tilt0/deg:.1f}, {alpha0/deg:.1f}")
print(f"Scattering theta, phi (deg): {theta0/deg:.1f}, {phi0/deg:.1f}")
show("Incoming u, v, w", d0)
show("c, p, q", (np.cos(theta0), p0, q0))
print(f"s: {np.hypot(d0[0], d0[1]):.6f}")
print(f"kappa: {d0[0]*p0 + d0[1]*q0:.6f}")
show("Regular form u', v', w'", out0)
show("Polar form, azimuth phi-alpha", polar_update(d0, theta0, phi0 - alpha0))
show("Polar form, azimuth phi", polar_update(d0, theta0, phi0))
print(f"Recovered scattering angle (deg): {angle0/deg:.6f}")
print(f"Outgoing angle to depth axis (deg): {np.arccos(out0[2])/deg:.4f}")
for sign in (1.0, -1.0):
    axis = np.array([0.0, 0.0, sign])
    out = regular_update(axis, theta0, phi0)
    assert abs(axis @ out - np.cos(theta0)) < 1e-14
    show(f"Incoming w = {sign:+.0f}, outgoing u', v', w'", out)

# The polar-frame limit remembers the direction of approach.
for sign in (1, -1):
    for a in (0.0, 90 * deg):
        near = direction(1e-9, a)
        near[2] *= sign
        out = polar_update(near, theta0, phi0)
        azimuth = np.arctan2(out[1], out[0]) % (2 * np.pi)
        expected = phi0 + a if sign == 1 else np.pi - phi0 + a
        assert abs(azimuth - expected) < 1e-7
        print(f"Polar limit w->{sign:+d}, alpha={a/deg:.0f} deg, "
              f"outgoing azimuth (deg): {azimuth/deg:.3f}")

# Small-tilt expansion: halving the tilt must quarter the error.
expansion_errors = []
for t in (0.01, 0.005):
    worst = 0.0
    for sign in (1, -1):
        near = direction(t, alpha0)
        near[2] *= sign
        kap = near[0] * p0 + near[1] * q0
        approx = np.array([p0 + near[0] * np.cos(theta0),
                           q0 + near[1] * np.cos(theta0),
                           sign * (np.cos(theta0) - kap)])
        worst = max(worst, np.max(np.abs(
            approx - regular_update(near, theta0, phi0))))
    expansion_errors.append(worst)
    print(f"Small-tilt form error at tilt {t:.3f} rad: {worst:.3e}")
assert abs(expansion_errors[0] / expansion_errors[1] - 4) < 0.01

# Replacing a slightly tilted direction by the axis changes the real deflection.
cutoff = 1e-4
cut_tilt = np.arccos(1 - cutoff)
cut_phi = alpha0 + np.linspace(0, 2 * np.pi, 721)
cut_dir = direction(cut_tilt, alpha0)
cut_angle = np.arccos(cut_dir @ direction(theta0, cut_phi))
cut_error = np.max(np.abs(cut_angle - theta0))
assert abs(cut_error - cut_tilt) < 1e-9
print(f"Axis cutoff on 1-|w|: {cutoff:.1e}")
print(f"Tilt at cutoff (deg): {cut_tilt/deg:.4f}")
print(f"Largest scattering-angle error (deg): {cut_error/deg:.4f}")

# Cancellation in sqrt(1-w^2), with w stored in double precision.
print("Length error |d'|-1 for s from 1-w^2, s from u,v, regular form:")
for t in (1e-2, 1e-4, 1e-6, 2e-8):
    near = direction(t, alpha0)
    near[2] = math.cos(t)
    bad_s = math.sqrt(1 - near[2]**2)
    bad = np.linalg.norm(polar_update(near, theta0, phi0, bad_s)) - 1
    good = np.linalg.norm(polar_update(near, theta0, phi0)) - 1
    reg = np.linalg.norm(regular_update(near, theta0, phi0)) - 1
    assert max(abs(good), abs(reg)) < 2e-15
    print(f"  tilt {t:.0e} rad: {bad:.2e}, {good:.1e}, {reg:.1e}")
ratio = math.sin(t) / bad_s
predicted = math.sqrt(math.cos(theta0)**2 + (ratio * math.sin(theta0))**2) - 1
assert abs(bad - predicted) < 1e-7 and abs(bad) > 1e-3
print(f"s_true/s_computed at tilt {t:.0e} rad: {ratio:.5f}")
print(f"Predicted length error there: {predicted:.2e}")
lost_tilt = 1e-8
lost_s = math.sqrt(1 - math.cos(lost_tilt)**2)
assert lost_s == 0.0
print(f"sqrt(1-w^2) at tilt {lost_tilt:.0e} rad: {lost_s:.1f}")
scaled = []
for t in 10**rng.uniform(-6, -3, 20000):
    true_s = math.sin(t)
    rounded_s = math.sqrt(1 - math.cos(t)**2)
    scaled.append(abs(rounded_s / true_s - 1) * true_s**2 * 2**53)
assert 0.4 < max(scaled) < 1.0
print(f"Max relative s error in units of 2^-53/s^2: {max(scaled):.3f}")

# Propagation of a length error, tested on deliberately non-unit directions.
length = rng.uniform(0.9, 1.1, n)
off = d * length
new = regular_update(off, theta, phi)
kappa = off[0] * local[0] + off[1] * local[1]
factor = (np.cos(theta) - kappa / (1 + np.abs(off[2])))**2
assert np.allclose(np.sum(new**2, axis=0) - 1,
                   (length**2 - 1) * factor, atol=1e-13)
assert factor.max() > 1
print(f"Largest single-step length-error factor in this sample: {factor.max():.3f}")
for k in range(50):
    vec = 1.05 * d[:, k]
    out = regular_update(vec, theta[k], ring)
    gain = np.mean((np.sum(out**2, axis=0) - 1) / (vec @ vec - 1))
    t2 = (vec[0]**2 + vec[1]**2) / (1 + abs(vec[2]))**2
    assert abs(gain - np.cos(theta[k])**2
               - 0.5 * np.sin(theta[k])**2 * t2) < 1e-12
    # The stated bound concerns the limit of a unit incoming direction.
    vec = (1 + 1e-5) * d[:, k]
    out = regular_update(vec, theta[k], ring)
    gain = np.mean((np.sum(out**2, axis=0) - 1) / (vec @ vec - 1))
    assert gain <= 1 - 0.5 * np.sin(theta[k])**2 + 1e-4

# Long histories: accumulated rounding error without renormalization.
ions, steps, small_angle = 100, 20000, 3 * deg
state = np.zeros((3, ions))
state[2] = 1.0
largest = 0.0
for _ in range(steps):
    state = regular_update(state, small_angle, rng.uniform(0, 2 * np.pi, ions))
    largest = max(largest, np.max(np.abs(np.sum(state**2, axis=0) - 1)))
assert largest < 1e-12
print(f"Long run ions, collisions, theta (deg): {ions}, {steps}, "
      f"{small_angle/deg:.1f}")
print(f"Largest ||d|^2-1| in long run: {largest:.1e}")

# Multiple collisions starting exactly on either side of the depth axis.
ions, steps, angle = 40000, 20, 10 * deg
print(f"Mean test ions, collisions, theta (deg): {ions}, {steps}, "
      f"{angle/deg:.1f}")
for start in (1.0, -1.0):
    state = np.zeros((3, ions))
    state[2] = start
    for _ in range(steps):
        state = regular_update(state, angle, rng.uniform(0, 2 * np.pi, ions))
    mean = state[2].mean()
    standard_error = state[2].std(ddof=1) / math.sqrt(ions)
    expected = start * math.cos(angle)**steps
    assert abs(mean - expected) < 5 * standard_error
    print(f"Start w={start:+.0f}: mean w {mean:.5f}, "
          f"std. error {standard_error:.5f}, predicted {expected:.5f}")

print("ALL CHECKS PASSED")
```

Output:

```
Polar form vs rotations, max error: 4.4e-16
Regular form vs rotations, max error: 4.7e-16
Azimuth mapping between forms, max error: 8.3e-16
Incoming tilt, azimuth (deg): 7.0, 30.0
Scattering theta, phi (deg): 20.0, 50.0
Incoming u, v, w: 0.105542, 0.060935, 0.992546
c, p, q: 0.939693, 0.219846, 0.262003
s: 0.121869
kappa: 0.039168
Regular form u', v', w': 0.316949, 0.318065, 0.893520
Polar form, azimuth phi-alpha: 0.316949, 0.318065, 0.893520
Polar form, azimuth phi: 0.157149, 0.393265, 0.905896
Recovered scattering angle (deg): 20.000000
Outgoing angle to depth axis (deg): 26.6810
Incoming w = +1, outgoing u', v', w': 0.219846, 0.262003, 0.939693
Incoming w = -1, outgoing u', v', w': 0.219846, 0.262003, -0.939693
Polar limit w->+1, alpha=0 deg, outgoing azimuth (deg): 50.000
Polar limit w->+1, alpha=90 deg, outgoing azimuth (deg): 140.000
Polar limit w->-1, alpha=0 deg, outgoing azimuth (deg): 130.000
Polar limit w->-1, alpha=90 deg, outgoing azimuth (deg): 220.000
Small-tilt form error at tilt 0.010 rad: 4.698e-05
Small-tilt form error at tilt 0.005 rad: 1.175e-05
Axis cutoff on 1-|w|: 1.0e-04
Tilt at cutoff (deg): 0.8103
Largest scattering-angle error (deg): 0.8103
Length error |d'|-1 for s from 1-w^2, s from u,v, regular form:
  tilt 1e-02 rad: -6.66e-15, 0.0e+00, 0.0e+00
  tilt 1e-04 rad: 1.61e-10, 0.0e+00, 0.0e+00
  tilt 1e-06 rad: -5.20e-06, 0.0e+00, 0.0e+00
  tilt 2e-08 rad: -5.82e-03, 0.0e+00, -1.1e-16
s_true/s_computed at tilt 2e-08 rad: 0.94906
Predicted length error there: -5.82e-03
sqrt(1-w^2) at tilt 1e-08 rad: 0.0
Max relative s error in units of 2^-53/s^2: 0.745
Largest single-step length-error factor in this sample: 1.999
Long run ions, collisions, theta (deg): 100, 20000, 3.0
Largest ||d|^2-1| in long run: 8.2e-14
Mean test ions, collisions, theta (deg): 40000, 20, 10.0
Start w=+1: mean w 0.73663, std. error 0.00118, predicted 0.73626
Start w=-1: mean w -0.73656, std. error 0.00117, predicted -0.73626
ALL CHECKS PASSED
```
